# The von Weizsäcker lower bound on the positive kinetic-energy density: a program that tests the result

```python
"""
Result under test: tau >= tau_W wherever the density n is positive, with
equality for a density built from one real orbital.
  n     = sum_i f_i |phi_i|^2                      (density, f_i >= 0)
  tau   = hbar^2/(2m) sum_i f_i |grad phi_i|^2     (positive kinetic density)
  tau_W = hbar^2 |grad n|^2 / (8 m n)              (von Weizsaecker value)
  alpha = (tau - tau_W)/tau_unif, tau_unif being that of a uniform gas.
Model orbitals are handled in SI units, the water molecule in nm and eV.
"""
import numpy as np
from scipy import constants as sc
from pyscf import gto, scf, dft, ci, lib

lib.num_threads(1)
HBAR, MASS, QE = sc.hbar, sc.m_e, sc.e
A0 = sc.physical_constants["Bohr radius"][0] * 1e9            # nm
HARTREE = sc.physical_constants["Hartree energy in eV"][0]    # eV
K_SI = HBAR**2 / (2 * MASS)                                   # J m^2
K_EV = K_SI / QE * 1e18                                       # eV nm^2
TO_EV_NM3 = 1e-27 / QE                                        # J/m^3 -> eV/nm^3
print(f"hbar^2/(2m) = {K_EV:.6f} eV nm^2")

# ---------- model orbitals, derivatives by central differences ----------
L = 1e-10                                                     # width, m


def grad(func, r, h=1e-4 * L):
    """Last axis of the result is the Cartesian direction."""
    return np.stack([(func(r + h * e) - func(r - h * e)) / (2 * h)
                     for e in np.eye(3)], axis=-1)


def laplacian(func, r, h=1e-3 * L):
    return sum(func(r + h * e) - 2 * func(r) + func(r - h * e)
               for e in np.eye(3)) / h**2


def pair_sum(u, gu):
    """sum over a<b of |u_a grad u_b - u_b grad u_a|^2"""
    total = 0.0
    for a in range(len(u)):
        for b in range(a + 1, len(u)):
            total += np.sum((u[a] * gu[b] - u[b] * gu[a])**2)
    return total


rng = np.random.default_rng(7)
occ = np.array([2.0, 1.3, 0.4])
centres = rng.normal(size=(3, 3)) * 0.5
waves = rng.normal(size=(3, 3))
slopes = rng.normal(size=(3, 3))


def orbitals(r):
    x = r / L
    return np.array([(1 + s @ x) * np.exp(-np.sum((x - c)**2) / 2 + 1j * q @ x)
                     for c, q, s in zip(centres, waves, slopes)]) * L**-1.5


def density(r):
    return np.sum(occ * abs(orbitals(r))**2)


def real_parts(r):
    p = np.sqrt(occ) * orbitals(r)
    return np.concatenate([p.real, p.imag])


def directions(r):
    return real_parts(r) / np.sqrt(density(r))


worst_pair = worst_dir = 0.0
for _ in range(40):
    r = rng.normal(size=3) * 0.8 * L
    n = density(r)
    tau = K_SI * np.sum(occ[:, None] * abs(grad(orbitals, r))**2)
    tau_w = HBAR**2 * np.sum(grad(density, r)**2) / (8 * MASS * n)
    by_pairs = K_SI / n * pair_sum(real_parts(r), grad(real_parts, r))
    by_dirs = K_SI * n * np.sum(grad(directions, r)**2)
    assert tau_w <= tau * (1 + 1e-6)
    worst_pair = max(worst_pair, abs(tau - tau_w - by_pairs) / tau)
    worst_dir = max(worst_dir, abs(tau - tau_w - by_dirs) / tau)
assert worst_pair < 1e-6 and worst_dir < 1e-6
print(f"complex orbitals, 40 points: pair identity error/tau {worst_pair:.1e}")
print(f"  unit-vector identity error/tau {worst_dir:.1e}")


# One complex orbital with a current, and its real part, normalised
def vortex(r):
    x = r / L
    return np.pi**-0.75 * (x[0] + 1j * x[1]) * np.exp(-x @ x / 2) * L**-1.5


def real_p(r):
    return np.sqrt(2) * vortex(r).real


def one_orbital(func, r):
    """n, tau, tau_W and m j^2/(2n) of one singly occupied orbital"""
    def dens(s):
        return abs(func(s))**2
    n1, g = dens(r), grad(func, r)
    current = HBAR / MASS * np.imag(np.conj(func(r)) * g)
    return (n1, K_SI * np.sum(abs(g)**2),
            HBAR**2 * np.sum(grad(dens, r)**2) / (8 * MASS * n1),
            MASS * np.sum(current**2) / (2 * n1))


spot = np.array([0.5, 0.0, 0.0]) * L
n1, t1, w1, c1 = one_orbital(vortex, spot)
assert abs(t1 - w1 - c1) < 1e-6 * t1 and c1 > 0.1 * t1
print(f"Gaussian width {L*1e9:.2f} nm, point at x = {spot[0]*1e9:.3f} nm")
print(f"vortex orbital: n = {n1*1e-27:.3f} nm^-3, tau = {t1*TO_EV_NM3:.4f},")
print(f"  tau_W = {w1*TO_EV_NM3:.4f}, m j^2/(2n) = {c1*TO_EV_NM3:.4f} eV/nm^3")
n2, t2, w2, c2 = one_orbital(real_p, spot)
assert abs(t2 - w2) < 1e-6 * t2
print(f"real p orbital: tau = {t2*TO_EV_NM3:.4f}, "
      f"tau_W = {w2*TO_EV_NM3:.4f} eV/nm^3")


# The Laplacian form of the kinetic density breaks the bound in the tail
def gauss(r):
    return np.pi**-0.75 * np.exp(-(r @ r) / (2 * L**2)) * L**-1.5


tail = np.array([2.0, 0.0, 0.0]) * L
_, t3, w3, _ = one_orbital(gauss, tail)
tau_lap = -K_SI * gauss(tail) * laplacian(gauss, tail)
shifted = t3 - HBAR**2 / (4 * MASS) * laplacian(lambda s: gauss(s)**2, tail)
assert abs(tau_lap - shifted) < 1e-4 * t3 and tau_lap < w3
print(f"s Gaussian at {tail[0]*1e9:.2f} nm: tau = {t3*TO_EV_NM3:.4f}, "
      f"tau_W = {w3*TO_EV_NM3:.4f},")
print(f"  Laplacian form = {tau_lap*TO_EV_NM3:.4f} eV/nm^3")


# ---------- uniform gas: explicit sum over plane waves in a box ----------
def tau_uniform(n):
    """eV/nm^3 for n in nm^-3, spin-unpolarised"""
    return 0.6 * K_EV * (3 * np.pi**2)**(2 / 3) * n**(5 / 3)


box = 10.0                                                    # nm
m = np.arange(-31, 32)
m2 = (m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2).ravel()
m2 = m2[m2 <= 30**2]
gas_n = 2 * len(m2) / box**3
gas_tau = 2 * K_EV * (2 * np.pi / box)**2 * m2.sum() / box**3
gas_alpha = gas_tau / tau_uniform(gas_n)                      # grad n = 0
assert abs(gas_alpha - 1) < 2e-3
print(f"plane waves in a box: n = {gas_n:.2f} nm^-3, alpha = {gas_alpha:.5f}")

# ---------- water molecule ----------
BOND, ANGLE, STRETCH = 0.096, 104.5, 0.007                    # nm, deg, nm
half = np.radians(ANGLE / 2)
axis = np.array([0.0, np.sin(half), np.cos(half)])            # O to first H


def water(basis, bond=BOND):
    h1 = axis * bond / A0
    h2 = h1 * np.array([1, -1, 1])
    return gto.M(atom=[["O", (0, 0, 0)], ["H", tuple(h1)], ["H", tuple(h2)]],
                 unit="Bohr", basis=basis, verbose=0)


def probes(bond=BOND):
    return np.array([[0, 0, -0.004], axis * bond / 2, axis * (bond + 0.03),
                     [0, 0, -0.06], [0.06, 0, 0]])


NAMES = ["O core", "O-H midpoint", "beyond H", "behind O", "above O"]
MID, BACK = 1, 3


def orbital_values(mol, coeff, pts):
    """Orbitals (nm^-3/2) and gradients (nm^-5/2) at points in nm"""
    ao = mol.eval_gto("GTOval_sph_deriv1", np.ascontiguousarray(pts / A0))
    v = np.array([a @ coeff for a in ao])
    return v[0] * A0**-1.5, v[1:] * A0**-2.5


def local(mol, coeff, f, pts):
    """n, grad n, tau, tau_W, alpha at points in nm"""
    p, g = orbital_values(mol, coeff, pts)
    n = (p**2) @ f
    gn = 2 * np.array([(p * gx) @ f for gx in g])
    tau = K_EV * sum((gx**2) @ f for gx in g)
    safe = np.maximum(n, 1e-20)
    tau_w = np.where(n > 1e-20, K_EV * np.sum(gn**2, axis=0) / (4 * safe), 0)
    return n, gn, tau, tau_w, (tau - tau_w) / tau_uniform(safe)


def density_gradient_fd(mol, coeff, f, pts, h=1e-5):
    def dens(s):
        return (orbital_values(mol, coeff, s)[0]**2) @ f
    return np.array([(dens(pts + h * e) - dens(pts - h * e)) / (2 * h)
                     for e in np.eye(3)])


R2SCAN = "MGGA_X_R2SCAN,MGGA_C_R2SCAN"


def kohn_sham(mol, xc, level):
    mf = dft.RKS(mol)
    mf.xc, mf.grids.level, mf.conv_tol = xc, level, 1e-10
    mf.kernel()
    assert mf.converged
    return mf, mf.mo_coeff[:, mf.mo_occ > 0], mf.mo_occ[mf.mo_occ > 0]


mol = water("def2-tzvp")
mf, C, f = kohn_sham(mol, R2SCAN, 3)
pts = probes()
n, gn, tau, tau_w, alpha = local(mol, C, f, pts)
gn_fd = density_gradient_fd(mol, C, f, pts)
tau_w_fd = K_EV * np.sum(gn_fd**2, axis=0) / (4 * n)
assert np.all(abs(tau_w_fd - tau_w) < 1e-4 * tau)
assert np.all(tau_w_fd < tau)
p, g = orbital_values(mol, C, pts)
for k in range(len(pts)):
    u = np.sqrt(f) * p[k]
    gu = (np.sqrt(f) * g[:, k, :]).T
    pairs = K_EV / n[k] * pair_sum(u, gu)
    assert abs(tau_w_fd[k] + pairs - tau[k]) < 1e-4 * tau[k]

print(f"H2O, r2SCAN/def2-TZVP, O-H {BOND:.3f} nm, angle {ANGLE:.1f} deg")
print("positions x, y, z in nm:")
for name, q in zip(NAMES, pts):
    print(f"  {name:13s}{q[0]:9.4f}{q[1]:9.4f}{q[2]:9.4f}")
print("n in nm^-3, |grad n| in nm^-4, tau and tau_W in eV/nm^3:")
print("  point             n   |grad n|       tau     tau_W  tau_W/tau  alpha")
for k, name in enumerate(NAMES):
    print(f"  {name:13s}{n[k]:9.1f}{np.linalg.norm(gn[:, k]):11.1f}"
          f"{tau[k]:11.2f}{tau_w[k]:11.2f}{tau_w[k]/tau[k]:8.4f}{alpha[k]:9.4f}")

# The bound at grid points with n > 1e-12 nm^-3, and its integral
grid, weight = mf.grids.coords * A0, mf.grids.weights * A0**3
gn_n, _, g_tau, g_w, _ = local(mol, C, f, grid)
ok = gn_n > 1e-12
lowest = np.min((g_tau[ok] - g_w[ok]) / g_tau[ok])
assert lowest > -1e-10
T_s, T_w = weight @ g_tau, weight @ g_w
T_matrix = HARTREE * np.sum(mf.make_rdm1() * mol.intor("int1e_kin"))
assert abs(weight @ gn_n - f.sum()) < 1e-3
assert abs(T_s / T_matrix - 1) < 1e-4 and T_w < T_s
print(f"grid points tested: {ok.sum()}, smallest (tau-tau_W)/tau {lowest:.2e}")
print(f"integrals: T_s = {T_s:.2f} eV (matrix {T_matrix:.2f}), "
      f"T_W = {T_w:.2f} eV, T_W/T_s = {T_w/T_s:.4f}")

# Highest occupied orbital alone: one real orbital, nodal plane x = 0
near = pts[MID:MID + 1] + np.array([[0.001, 0, 0], [0.05, 0, 0]])
homo, f_homo = C[:, -1:], f[-1:]
hn, _, h_tau, _, _ = local(mol, homo, f_homo, near)
h_w = K_EV * np.sum(density_gradient_fd(mol, homo, f_homo, near)**2,
                    axis=0) / (4 * hn)
assert np.all(abs(h_w / h_tau - 1) < 1e-4)
for k in range(2):
    print(f"HOMO alone, {near[k, 0]:.3f} nm above O-H midpoint: "
          f"n = {hn[k]:.3e} nm^-3,")
    print(f"  tau = {h_tau[k]:.4f}, tau_W = {h_w[k]:.4f} eV/nm^3")

# At its node the orbital adds to tau but not to tau_W
_, _, tau_no, w_no, _ = local(mol, C[:, :-1], f[:-1], pts[MID:MID + 1])
homo_term = K_EV * f[-1] * np.sum(g[:, MID, -1]**2)
gap, gap_no = tau[MID] - tau_w[MID], tau_no[0] - w_no[0]
assert abs(p[MID, -1]) < 1e-3 * np.sqrt(n[MID])
assert abs(gap - gap_no - homo_term) < 1e-3 * gap
print(f"O-H midpoint: tau-tau_W = {gap:.3f}, without HOMO {gap_no:.3f},")
print(f"  HOMO kinetic term {homo_term:.3f} eV/nm^3, "
      f"share of the gap {homo_term/gap:.3f}")

# ---------- size of what the example neglects ----------
print("alpha at O-H midpoint and behind O:")


def report(label, a):
    print(f"  {label:36s}{a[MID]:9.4f}{a[BACK]:9.4f}")


report("r2SCAN/def2-TZVP", alpha)
for label, basis, xc, bond in [
        ("PBE/def2-TZVP", "def2-tzvp", "PBE,PBE", BOND),
        ("r2SCAN/def2-TZVPPD", "def2-tzvppd", R2SCAN, BOND),
        (f"r2SCAN/def2-TZVP, O-H +{STRETCH:.3f} nm", "def2-tzvp", R2SCAN,
         BOND + STRETCH)]:
    other = water(basis, bond)
    _, C2, f2 = kohn_sham(other, xc, 2)
    report(label, local(other, C2, f2, probes(bond))[4])

small = water("def2-svp")
hf = scf.RHF(small).run()
cisd = ci.CISD(hf).run()
assert hf.converged and np.all(cisd.converged)
nat_occ, rot = np.linalg.eigh(cisd.make_rdm1())
assert nat_occ.min() > -1e-8 and abs(nat_occ.sum() - 10) < 1e-6
nat_occ = np.maximum(nat_occ, 0)
nat = hf.mo_coeff @ rot
report("Hartree-Fock/def2-SVP", local(small, hf.mo_coeff, hf.mo_occ, pts)[4])
report("CISD/def2-SVP", local(small, nat, nat_occ, pts)[4])
c_n, _, c_tau, c_w, _ = local(small, nat, nat_occ, grid)
ok = c_n > 1e-12
assert np.min((c_tau[ok] - c_w[ok]) / c_tau[ok]) > -1e-10
partial = np.sum((nat_occ > 1e-6) & (nat_occ < 2 - 1e-6))
print(f"CISD natural orbitals with fractional occupation: {partial}")

print("done: every assertion held")
```

Running it gives:

```
hbar^2/(2m) = 0.038100 eV nm^2
complex orbitals, 40 points: pair identity error/tau 1.9e-08
  unit-vector identity error/tau 2.6e-08
Gaussian width 0.10 nm, point at x = 0.050 nm
vortex orbital: n = 34.966 nm^-3, tau = 832.6156,
  tau_W = 299.7416, m j^2/(2n) = 532.8740 eV/nm^3
real p orbital: tau = 599.4832, tau_W = 599.4832 eV/nm^3
s Gaussian at 0.20 nm: tau = 50.1280, tau_W = 50.1280,
  Laplacian form = -12.5320 eV/nm^3
plane waves in a box: n = 226.16 nm^-3, alpha = 1.00001
H2O, r2SCAN/def2-TZVP, O-H 0.096 nm, angle 104.5 deg
positions x, y, z in nm:
  O core          0.0000   0.0000  -0.0040
  O-H midpoint    0.0000   0.0380   0.0294
  beyond H        0.0000   0.0996   0.0771
  behind O        0.0000   0.0000  -0.0600
  above O         0.0600   0.0000   0.0000
n in nm^-3, |grad n| in nm^-4, tau and tau_W in eV/nm^3:
  point             n   |grad n|       tau     tau_W  tau_W/tau  alpha
  O core        629485.1187237760.3546093904.59530474318.18  0.9714   0.0154
  O-H midpoint    3784.0   100327.6  111074.49   25336.67  0.2281   0.4265
  beyond H         623.2    35056.3   19964.68   18784.21  0.9409   0.1187
  behind O        1908.5    96484.9   67526.90   46461.64  0.6880   0.3279
  above O         1997.7    97783.9   68365.03   45589.08  0.6668   0.3285
grid points tested: 32922, smallest (tau-tau_W)/tau 1.93e-08
integrals: T_s = 2072.40 eV (matrix 2072.40), T_W = 1565.59 eV, T_W/T_s = 0.7554
HOMO alone, 0.001 nm above O-H midpoint: n = 1.270e+00 nm^-3,
  tau = 48380.8587, tau_W = 48380.8412 eV/nm^3
HOMO alone, 0.050 nm above O-H midpoint: n = 5.632e+02 nm^-3,
  tau = 13070.9356, tau_W = 13070.9348 eV/nm^3
O-H midpoint: tau-tau_W = 85737.818, without HOMO 37304.194,
  HOMO kinetic term 48433.623 eV/nm^3, share of the gap 0.565
alpha at O-H midpoint and behind O:
  r2SCAN/def2-TZVP                       0.4265   0.3279
  PBE/def2-TZVP                          0.4260   0.3285
  r2SCAN/def2-TZVPPD                     0.4239   0.3269
  r2SCAN/def2-TZVP, O-H +0.007 nm        0.4172   0.3347
  Hartree-Fock/def2-SVP                  0.4324   0.2997
  CISD/def2-SVP                          0.4567   0.3183
CISD natural orbitals with fractional occupation: 24
done: every assertion held
```
